Student: A temperature gradient drives a charge current, and an electric field drives a heat current. Those are two separate experiments. Why should the coefficients of one fix the coefficients of the other?

Lecturer: Because both sets are matrix elements of the inverse of one operator. Its collision part is symmetric and its magnetic part is antisymmetric. The claim is

L_ab^ij(B) = L_ba^ji(−B),

where a, b = 1 for charge and 2 for heat, and i, j are Cartesian directions.

Student: State what you assume first.

Lecturer: Four premises.

(1) The electrons have charge −e with e > 0 and occupy one band ε(k) with velocity v = ∇_k ε/ħ. The two spin states behave alike. The band does not depend on B.

(2) They scatter from fixed impurities. The rate from k to k' is given by the golden rule, W(k,k') = (2π/ħ) |⟨k'|U|k⟩|² δ(ε − ε'), with a Hermitian U that does not depend on B.

(3) The state is steady, B is uniform, and we keep first order in the driving forces.

(4) On each energy shell the total scattering rate is finite, and any deviation that averages to zero over the shell decays at no less than some rate γ(ε) > 0. The k integrals below converge.

Student: Where is detailed balance in that list?

Lecturer: It follows from (2). Hermiticity gives |⟨k'|U|k⟩| = |⟨k|U|k'⟩|, so W(k,k') = W(k',k). The Fermi function f0 has the same value at both ends of an elastic transition. Hence W(k,k') f0(1 − f0') = W(k',k) f0'(1 − f0), where a prime on f means its value at k'. Each transition is balanced by its reverse.

Student: The collision term has Pauli factors, so it is quadratic in f. You can't call that a linear operator.

Lecturer: Write it out:

(∂f/∂t)_coll = Σ_k' [W(k',k) f'(1 − f) − W(k,k') f(1 − f')].

The two products f f' carry equal rates and opposite signs, so they cancel. What remains is Σ_k' W(k,k')(f' − f). Now set

f = f0 + w φ, with w = −∂f0/∂ε > 0.

Since f0 and w are equal at k and k', the collision term becomes −w Cφ, where

(Cφ)(k) = Σ_k' W(k,k') [φ(k) − φ(k')].

Student: Symmetric with respect to which inner product?

Lecturer: This one, with the factor 2 for spin:

⟨ψ,φ⟩ = 2 ∫ d³k/(2π)³ w ψ φ.

In ⟨ψ,Cφ⟩ the pair (k,k') carries the weight w W(k,k'), which is unchanged when the labels are swapped. Averaging the expression with its swapped copy gives, for volume V,

⟨ψ,Cφ⟩ = (1/V) Σ_k Σ_k' w W(k,k') [ψ(k) − ψ(k')] [φ(k) − φ(k')].

Exchanging ψ and φ changes nothing, so C is symmetric. Setting ψ = φ gives a sum of squares, so ⟨φ,Cφ⟩ ≥ 0.

Student: "≥ 0" is not "> 0". If φ depends on energy alone, every bracket vanishes. Your C has no inverse.

Lecturer: Correct, C annihilates every g(ε). By premise (4) these are all the functions it annihilates. We therefore invert on the space orthogonal to them, and we must show that the driving terms lie there. Let us find those terms.

The Boltzmann equation is

v·∇_r f − (e/ħ)(E + v × B)·∇_k f = (∂f/∂t)_coll.

For f0 = 1/(exp[(ε − μ)/k_B T] + 1) with slowly varying μ and T,

∇_r f0 = w [∇μ + (ε − μ)∇T/T].

Also ∇_k f0 = −w ħ v, so the electric term is +w e E·v. The magnetic force does nothing to f0, because (v × B)·v = 0. For the same reason it passes through w and acts on φ alone. Dividing by w and collecting terms,

(C + Ω_B) φ = X_1·F_1 + X_2·F_2,

X_1 = −e v, F_1 = E + ∇μ/e,
X_2 = (ε − μ) v, F_2 = −∇T/T,
Ω_B φ = −(e/ħ)(v × B)·∇_k φ.

Student: And the orthogonality?

Lecturer: Both X_1 and X_2 have the form h(ε) v. Then w g h v is a function of ε times ∇_k ε/ħ, which is the k gradient of another function of ε. That function is periodic, so its gradient integrates to zero over the Brillouin zone. Hence ⟨g, X_a^i⟩ = 0.

Student: The currents are defined physically. You can't choose them to suit the operator.

Lecturer: I don't need to. The charge current density is 2∫d³k/(2π)³ (−e v) f, and the heat current density is the same integral with (ε − μ) v in place of −e v. The part from f0 vanishes by the gradient argument just used. The rest is

J_a^i = ⟨X_a^i, φ⟩.

The functions that drive φ are the same functions that measure the currents. Therefore

J_a^i = Σ_b,j L_ab^ij F_b^j, L_ab^ij(B) = ⟨X_a^i, (C + Ω_B)⁻¹ X_b^j⟩.

Adding some g(ε) to φ leaves both currents unchanged.

Student: You inverted C + Ω_B, but you discussed C. Perhaps the magnetic term spoils the inverse.

Lecturer: First its symmetry. Put u = v × B. Its k divergence is B·(∇_k × v), which vanishes because v is a gradient. Moreover u·∇_k w = 0. So w u has zero divergence, and integration by parts over the periodic zone gives

∫ d³k w ψ u·∇_k φ = −∫ d³k w φ u·∇_k ψ.

That says ⟨ψ,Ω_B φ⟩ = −⟨Ω_B ψ,φ⟩: Ω_B is antisymmetric. It is also linear in B, so Ω_(−B) = −Ω_B.

Now the inverse. Both C and Ω_B annihilate g(ε), so by their symmetry and antisymmetry both map into the orthogonal space. Both also act within a single energy shell. Let χ(t) obey dχ/dt = −(C + Ω_B)χ on one shell, starting from χ(0) = X. Antisymmetry gives ⟨χ,Ω_B χ⟩ = 0, so

d⟨χ,χ⟩/dt = −2⟨χ,Cχ⟩ ≤ −2γ⟨χ,χ⟩.

So χ decays at least as fast as exp(−γt), and φ = ∫ χ dt from 0 to ∞ converges. Applying C + Ω_B to it gives χ(0) − χ(∞) = X. If two solutions in the orthogonal space existed, their difference δ would satisfy ⟨δ,Cδ⟩ = 0, hence δ = 0. The inverse exists and is unique.

Student: Then finish it.

Lecturer: Let φ solve (C + Ω_B) φ = X_b^j, and let ψ solve the reversed-field problem (C − Ω_B) ψ = X_a^i. Then

L_ab^ij(B) = ⟨X_a^i, φ⟩
= ⟨(C − Ω_B)ψ, φ⟩
= ⟨ψ, (C + Ω_B)φ⟩
= ⟨ψ, X_b^j⟩
= L_ba^ji(−B).

The third line moves C across unchanged and Ω_B across with a change of sign. At B = 0 the result reads L_12^ij = L_21^ji, so L_12 is the transpose of L_21.

Student: I want to see it with numbers, for Zn atoms in Cu.

Lecturer: We take a model of that alloy, so the numbers belong to the model. The band is assumed parabolic with the free-electron mass m, and the assumed chemical potential is 7 eV above the band bottom. For this band w vanishes at large k, which replaces periodicity in the integrations. Each Zn atom is assumed to act as one extra charge e with a screening length λ of 0.05 nm, also assumed. The assumed Zn density n is 8 × 10²⁶ m⁻³, and the scattering rates of different atoms add. The conditions are T = 20 K and B = 5 T along z.

Student: What does C do here?

Lecturer: On each energy shell, W depends on the scattering angle θ alone, so the part of v' perpendicular to v averages out. Hence C[h(ε)v] = h(ε)v/τ, with 1/τ = Σ_k' W(1 − cos θ). The Fourier transform of the screened potential has magnitude e²/[ε₀(q² + 1/λ²)], where q² = 2k²s and s = 1 − cos θ. Integrating out the energy delta function leaves

1/τ = [n m k/(2πħ³)] ∫ ds s e⁴/[ε₀²(2k²s + 1/λ²)²], s from 0 to 2,
= [n m e⁴/(8πħ³ε₀²k³)] [ln(1 + β) − β/(1 + β)], β = 4k²λ².

At ε = μ this gives τ = 3.03 × 10⁻¹⁴ s.

Student: And with the field on?

Lecturer: Try φ = v·a(ε), and let ω = eB/m. For a driving term v·c(ε), the equation (C + Ω_B)φ = v·c becomes

a_x/τ + ω a_y = c_x,
a_y/τ − ω a_x = c_y.

At ε = μ, ωτ = 0.0267. Solving with c along y gives a_x = −ωτ² c_y/(1 + ω²τ²). With c along x, a_y = +ωτ² c_x/(1 + ω²τ²).

The density of states times v²/3 equals N(ε)/m, with N = k³/(3π²). So

L_12^xy(B) = (e/m) ∫ dε w N (ε − μ) ωτ²/(1 + ω²τ²).

For L_21^yx the factor is a_y/c_x, so the integral has the opposite sign at the same B. Reversing B changes ω to −ω and restores the sign.

Student: Numbers, please.

Lecturer: Put x = (ε − μ)/k_B T, so that w dε = dx/[4 cosh²(x/2)]. I integrate from −40 to 40, since this weight is below exp(−|x|). The results are:

L_12^xy(+B) = 6.35 A/m
L_21^yx(+B) = −6.35 A/m
L_21^yx(−B) = 6.35 A/m

In the first experiment F_1 = 0 and T falls along +y at 100 K/m. The charge current density along x is L_12^xy(+B) times the gradient over T, which is 31.8 A/m².

In the second, T is uniform, B is reversed, and F_1 is 0.01 V/m along +x. The heat current density along y is 0.0635 W/m². Dividing each current by its own force returns the same coefficient, 6.35 A/m.